# Valence p splittings and polarizabilities of xenon, radon and oganesson

**Question**

I have to compute the splitting between the valence $np_{1/2}$ and $np_{3/2}$ levels of xenon, radon and oganesson at Dirac-Fock level. The exercise says that it reaches about 10 eV, and asks me to relate it to the rising polarizability.

I can write down the Dirac equation, but I lose track of signs in the radial equations and exchange coefficients. The second part also puzzles me. Spin-orbit coupling binds $np_{1/2}$ more strongly, which should make it harder to polarize, and binds $np_{3/2}$ less strongly, which should do the opposite. Why don't the two effects cancel? And would the polarizability not rise down the group anyway, because the atoms get bigger?

**Answer**

Both objections are sound. To first order in the spin-orbit coupling the two effects do cancel, and part of the rise has nothing to do with relativity. The calculation must therefore separate the contributions.

**What the splitting means**

I use atomic units in the equations. The Hamiltonian has a Dirac operator for each electron and the repulsion $1/r_{12}$; the wave function is one closed-shell determinant. Breit interaction, QED and correlation are omitted. With the rest energy subtracted, define

$$\Delta=\varepsilon(np_{3/2})-\varepsilon(np_{1/2}).$$

If one electron is removed from orbital $a$ and the others are frozen, the energy lost is

$$E_N-E_{N-1}=\langle a|h|a\rangle+\sum_b(J_{ab}-K_{ab})=\varepsilon_a .$$

The term $b=a$ vanishes because $J_{aa}=K_{aa}$. Thus $\Delta$ is the frozen-orbital ionization energy of $np_{1/2}$ minus that of $np_{3/2}$. It is not an excitation energy of the neutral atom.

**The radial equations**

Write an orbital as

$$\phi=\frac1r\begin{pmatrix}P\,\chi_{\kappa m}\\ iQ\,\chi_{-\kappa m}\end{pmatrix},$$

with $\kappa=1$ for $p_{1/2}$ and $\kappa=-2$ for $p_{3/2}$. Three identities settle the signs:

$$\boldsymbol\sigma\!\cdot\!\mathbf p=-i\sigma_r\Big(\partial_r-\frac{\boldsymbol\sigma\cdot\mathbf l}{r}\Big),\quad \boldsymbol\sigma\!\cdot\!\mathbf l\,\chi_\kappa=-(\kappa+1)\chi_\kappa,\quad \sigma_r\chi_\kappa=-\chi_{-\kappa}.$$

They give

$$\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac Pr\chi_\kappa
=i\Big[\Big(\frac Pr\Big)'+\frac{\kappa+1}{r}\frac Pr\Big]\chi_{-\kappa}
=\frac ir\Big(P'+\frac{\kappa}{r}P\Big)\chi_{-\kappa}.$$

Acting on the lower component, the same rule with $\kappa\to-\kappa$ supplies a second factor $i$, and $i^2=-1$. For a local potential $V$ the result is

$$c\Big(-\frac{d}{dr}+\frac\kappa r\Big)Q+VP=\varepsilon P,\qquad
c\Big(\frac{d}{dr}+\frac\kappa r\Big)P+(V-2c^2)Q=\varepsilon Q .$$

The nuclear part of $V$ comes from a Gaussian charge, $-Z\,\mathrm{erf}(\sqrt{3/2}\,r/R)/r$, with rms radius $R=(0.836A^{1/3}+0.57)$ fm and mass number $A$.

**Where the splitting comes from**

Solve the second equation for $Q$ and insert it in the first. With $B=c^2/(2c^2+\varepsilon-V)$,

$$B\Big[-P''+\frac{\kappa(\kappa+1)}{r^2}P\Big]-B'\Big(P'+\frac\kappa rP\Big)+VP=\varepsilon P .$$

As $c\to\infty$, $B\to\frac12$ and $B'\to0$. Since $\kappa(\kappa+1)=l(l+1)$ for both values of $j$, this is the Schrödinger equation, without splitting.

At the next order $B'\approx V'/(4c^2)$. The term that distinguishes the two levels is $-\kappa V'P/(4c^2r)$. Because $-\kappa=1+2\,\mathbf l\cdot\mathbf s$, it contains

$$\frac{V'}{2c^2r}\,\mathbf l\cdot\mathbf s .$$

For $l=1$, $\mathbf l\cdot\mathbf s$ is $+\frac12$ at $j=\frac32$ and $-1$ at $j=\frac12$. If $\zeta=\langle V'/(2c^2r)\rangle$, the first-order shifts are $+\zeta/2$ and $-\zeta$, and $\Delta=3\zeta/2$. This estimate treats the mean field as local; the full calculation does not make that approximation.

**The electron repulsion**

Closed shells have a spherical density, so the direct potential is

$$J(r)=\int_0^\infty\frac{dr'}{r_>}\sum_b(2j_b+1)\,[P_b^2+Q_b^2](r').$$

For exchange, expand $1/r_{12}$ in multipoles $U_k=r_<^k/r_>^{k+1}$ and sum over the magnetic states of shell $b$. The weight of multipole $k$ is

$$\Lambda^k_{ab}=\sum_{q,m_b}|\langle \kappa_a m_a|C^k_q|\kappa_b m_b\rangle|^2
=(2j_b+1)\begin{pmatrix}j_a&k&j_b\\ \frac12&0&-\frac12\end{pmatrix}^2,$$

with $l_a+k+l_b$ even. The exchange operator acts as

$$(Ka)(r)=\sum_{b,k}\Lambda^k_{ab}\begin{pmatrix}P_b\\Q_b\end{pmatrix}\int U_k(r,r')(P_bP_a+Q_bQ_a)(r')\,dr'.$$

It enters the Fock operator with a minus sign.

There is a useful check within a $p$ shell. For $p_{1/2}$, the $k=0$ weight with itself is 1, and the $k=2$ weight with $p_{3/2}$ is $4\cdot\frac1{10}=\frac25$. For $p_{3/2}$, the $k=0$ weight with itself is 1, while the $k=2$ weights with $p_{3/2}$ and $p_{1/2}$ are $4\cdot\frac1{20}=\frac15$ and $2\cdot\frac1{10}=\frac15$. The totals agree. When the radial functions coincide, exchange within this shell produces no splitting, as the nonrelativistic limit requires.

To solve the equations, expand $P$ in Gaussian functions $r^{l+1}e^{-\zeta_i r^2}$, where $\zeta_i$ are exponents. For each one, include the small-component function obtained by applying $d/dr+\kappa/r$. This kinetic balance reproduces the relation between $Q$ and $P$ at large $c$. Diagonalize, discard the negative-energy branch, which lies below $-2c^2$ once the rest energy is subtracted, fill the lowest remaining states of each $\kappa$, and repeat until the field is self-consistent.

**The splittings**

Energies are in eV.

| Atom | $\varepsilon(np_{1/2})$ | $\varepsilon(np_{3/2})$ | $\Delta$ |
|---|---:|---:|---:|
| Xe | −13.404 | −11.968 | 1.436 |
| Rn | −14.705 | −10.450 | 4.255 |
| Og | −20.124 | −8.316 | 11.808 |

For oganesson, $\Delta=-8.316-(-20.124)=11.808$ eV, or 0.434 hartree. So "about 10 eV" is right as an order of magnitude, for oganesson; this model gives nearly 12 eV. A denser basis changes the value by 0.001 eV. That measures basis error, not the larger physical question of what the model omits.

**Removing the spin-orbit coupling**

To see what the splitting does, we need the same atom without it. In the kinetically balanced basis, average the Fock matrices of the two $j$ values:

$$\bar F_l=\frac{(l+1)F_{-l-1}+l\,F_l}{2l+1}.$$

The subscripts on the right are $\kappa$ values, and the weights are proportional to $2j+1$. The average makes sense because the small functions have the same overlaps for both $\kappa$. For a single function, integration by parts gives

$$\int\Big(P'+\frac\kappa rP\Big)^2dr=\int\Big[P'^2+\frac{\kappa(\kappa+1)}{r^2}P^2\Big]dr ,$$

and the same argument applies to products of two functions.

Now let $F_\kappa(\lambda)=\bar F_l+\lambda(F_\kappa-\bar F_l)$. The deviations from the average satisfy $(l+1)D_{-l-1}+lD_l=0$. Hence $D_{-l-1}=lW$ and $D_l=-(l+1)W$ for some matrix $W$, which is $D=2W\,\mathbf l\cdot\mathbf s$. At $\lambda=1$ we have Dirac-Fock; at $\lambda=0$ we have a $j$-averaged atom that keeps scalar relativity.

The orbital shifts from this reference show how far first-order theory can be trusted. It predicts that $np_{1/2}$ falls twice as far as $np_{3/2}$ rises.

- Xe: from −12.420 eV, the shifts are −0.984 and +0.452 eV, a ratio of 2.2.
- Rn: from −11.639 eV, they are −3.066 and +1.189 eV, a ratio of 2.6.
- Og: from −10.685 eV, they are −9.439 and +2.369 eV, a ratio of 4.0.

Xenon is close to the perturbative picture; oganesson is far outside it. Most of oganesson's large splitting is the descent of $7p_{1/2}$.

The radii move too. In oganesson the mean radius is 2.650 bohr in the averaged model, but 2.073 bohr for $7p_{1/2}$ and 2.967 bohr for $7p_{3/2}$. In xenon the corresponding values are 2.315, 2.241 and 2.352 bohr.

**The polarizability**

Let a static field of strength $\mathcal F$ add $\mathcal Fz$ to each electron's Hamiltonian, and write the change of orbital $a$ as $\mathcal F\delta\phi_a$. At first order,

$$(F-\varepsilon_a)\delta\phi_a=-\mathcal P\,(z+\delta J-\delta K)\phi_a ,$$

where $\mathcal P$ removes the occupied orbitals and keeps all other solutions, including those of negative energy. Mixing among occupied orbitals leaves the determinant's density unchanged and can be omitted. The changes of the mean field are

$$\delta J(1)=\sum_b\int\frac{(\phi_b^\dagger\delta\phi_b+\delta\phi_b^\dagger\phi_b)(2)}{r_{12}}\,d2,$$

$$\delta K\phi_a(1)=\sum_b\int\frac{\delta\phi_b(1)\phi_b^\dagger(2)+\phi_b(1)\delta\phi_b^\dagger(2)}{r_{12}}\,\phi_a(2)\,d2 .$$

They make the equations for different orbitals coupled. The induced dipole is minus the change of $\sum\langle z\rangle$, because the electron charge is −1. Therefore

$$\alpha=-2\sum_a\langle\phi_a|z|\delta\phi_a\rangle .$$

Since $z=rC^1_0$, the angular part can be factored out. In each allowed channel $\kappa'$, let $\delta\phi_a$ have radial functions $f_P,f_Q$ multiplied by $\langle\kappa'm|C^1_0|\kappa m\rangle$. Summing over $m$ gives

$$\alpha=-2\sum_{a,\kappa'}S_{\kappa'\kappa}\int r(P_af_P+Q_af_Q)\,dr,\qquad
S_{\kappa'\kappa}=\sum_m\langle\kappa'm|C^1_0|\kappa m\rangle^2 ,$$

where $a$ now labels shells. For $p_{1/2}$, $S=\frac29$ into $s_{1/2}$ and $\frac49$ into $d_{3/2}$. Their sum is $\frac23$: two electrons times the angular average $\frac13$ of $\cos^2\theta$.

The same factor reduces the direct term to a radial potential multiplying $C^1_0$,

$$v(r)=2\sum_{b,\kappa'}S_{\kappa'\kappa_b}\int U_1(r,r')(P_bf_P+Q_bf_Q)(r')\,dr'.$$

The exchange terms are reduced by inserting the multipole expansion in $\delta K$, summing over $m_b$, and dividing by $\langle\kappa'm|C^1_0|\kappa m\rangle$. By the Wigner–Eckart theorem, the quotient does not depend on $m$.

I let the $ns$, $np$ and $(n-1)d$ shells respond and freeze the deeper ones. Releasing $6p$ in oganesson raises $\alpha$ by no more than about 0.02 a.u. (from 60.95 to 60.97 after rounding). For neon, this response method gives 2.3681 a.u. and an independent finite-field calculation in the same nonrelativistic basis gives 2.3682 a.u.

**Why the first-order effects cancel**

Start from the spin-free closed shell, where every spatial orbital holds both spins. A first-order change of $\alpha$ contains one factor $\mathbf l\cdot\mathbf s$; every other operator is independent of spin. The sum over the two spin states is then a trace of a single spin matrix, which is zero. So the leading spin-orbit contribution to $\alpha$ is of second order. The numerical reference at $\lambda=0$ is not exactly this ideal: its dipole and two-electron integrals retain different small components for the two $j$ values, and the size of that residue is not tested here.

A simple model makes the cancellation visible. Suppose that a $p$ electron contributes $g(\varepsilon)$ to $\alpha$. Let two electrons fall by $a$ and four rise by $b$. Then

$$\delta\alpha\approx g'(4b-2a)+\tfrac12g''(2a^2+4b^2).$$

With the first-order ratio $a=2b$, the linear term vanishes. What remains is $6g''b^2$, which is positive if $g$ is convex. In words, the loosely bound electrons gain more than the tightly bound ones lose. Departures from $a=2b$ begin at second order too, so convexity alone does not prove the sign.

For a rough choice of $g$, use hydrogenlike scaling. Lengths vary as $Z^{-1}$ and energies as $Z^2$. A polarizability is a squared length divided by an energy, so it varies as $Z^{-4}$, or $\varepsilon^{-2}$. Let $\varepsilon_0$ and $\alpha_0$ be the values of the averaged atom, and assign all of $\alpha_0$ to the six $p$ electrons. The estimate is

$$\alpha\approx\frac{\alpha_0\varepsilon_0^2}{6}\left(\frac{2}{\varepsilon_{1/2}^2}+\frac{4}{\varepsilon_{3/2}^2}\right).$$

For oganesson, with energies in eV,

$$\frac{43.64\,(10.685)^2}{6}\left(\frac2{20.124^2}+\frac4{8.316^2}\right)\approx52\ \text{a.u.}$$

This is an increase of about 8.5 a.u. The same formula gives increases of 0.11 a.u. for xenon and 1.2 a.u. for radon. The full response gives 17.31, 0.21 and 2.21 a.u. for Og, Xe and Rn. The model therefore has the right sign and growth, but about half the size. The size depends strongly on the assumed power: $|\varepsilon|^{-3}$ in place of $\varepsilon^{-2}$ would give about 20, 0.27 and 2.8 a.u., which is somewhat too much.

**How much of the rise is due to spin-orbit coupling?**

Here are the coupled-response polarizabilities in atomic units.

| Atom | Nonrelativistic | $j$-averaged | Dirac-Fock |
|---|---:|---:|---:|
| Xe | 27.10 | 26.76 | 26.97 |
| Rn | 34.13 | 32.78 | 34.99 |
| Og | 45.66 | 43.64 | 60.95 |

The first column answers your last question: the polarizability rises without any relativity. Going to the second column lowers $\alpha$ in each atom; restoring spin-orbit coupling raises it. In xenon the two changes, −0.34 and +0.21 a.u., partly cancel, leaving −0.13 a.u. In oganesson they are −2.02 and +17.31 a.u.

From xenon to oganesson, the total rise is $60.95-26.97=33.98$ a.u. It divides into

$$18.56\;(\text{nonrelativistic})-1.67\;(\text{scalar})+17.10\;(\text{spin-orbit}),$$

up to rounding. Spin-orbit coupling supplies 50% of the rise over the whole interval. The share is uneven: from xenon to radon it is $2.00/8.02$, or 25%; from radon to oganesson it is $15.10/25.96$, or 58%.

The contributions per electron show the opposing effects you noticed. In xenon they are 3.55 a.u. for $5p_{1/2}$ and 4.90 a.u. for $5p_{3/2}$. In oganesson they are 0.84 and 14.83 a.u. Thus the four $7p_{3/2}$ electrons account for $4\times14.83=59.3$ a.u., nearly the entire polarizability. These shares are not separately measurable. They also depend on leaving out the mixing among occupied orbitals: it cancels in the total, but including it would move contributions from one shell to another.

**Is it really a second-order effect?**

Set $\lambda=\frac12$ in radon. A purely linear effect would fall to 0.50 of its full value, and a purely quadratic one to 0.25. The calculated fraction is 0.157. This excludes a purely linear effect. One point cannot fix the separate orders: $-0.37\lambda+1.37\lambda^2$ gives 0.1575, the same within rounding. If the linear term vanishes, as the trace argument requires, the shortfall from 0.25 must come from higher orders in $\lambda$.

Part of the departure from 0.25 can be seen in the splitting itself. At half strength it is 1.744 eV, not half of 4.255 eV. The ratio is 0.410, and its square is 0.168, close to the calculated 0.157. In radon, then, the spin-orbit part of $\alpha$ follows the square of the actual splitting better than the square of $\lambda$.

The three atoms suggest a similar pattern. Dividing the spin-orbit part by $\Delta^2$ gives

$$\frac{0.21}{1.436^2}=0.10,\qquad\frac{2.21}{4.255^2}=0.12,\qquad\frac{17.31}{11.808^2}=0.12$$

in a.u. per eV². This near-constancy is a numerical observation for these atoms, not a derived law. It does not show how accurate a second-order expansion would be in oganesson.

The relation asked for in the exercise is therefore this: a larger splitting accompanies a larger polarizability because the gain of $np_{3/2}$ increasingly outweighs the loss of $np_{1/2}$. This adds to the ordinary growth of the atoms. At the present level of theory oganesson has $\alpha=60.95$ a.u., or 9.03 Å$^3$. Correlation can change that value and the decomposition, so neither should be read as a measurement. The remaining values and checks are in the numerical output below.

## Computed results

```
speed of light = 137.035999 a.u.; 1 hartree = 27.211386 eV
ion Z=54, 10 electrons: largest relative level error = 3.7e-08
Ne alpha, response = 2.36814 a.u.
Ne alpha, finite field = 2.36817 a.u.
Xe: Z = 54, mass number = 132
Xe: e(np1/2) = -13.404 eV, e(np3/2) = -11.968 eV
Xe: e(np), j-averaged model = -12.420 eV
Xe: splitting = 1.436 eV = 0.05277 hartree
Xe: <r> np1/2 = 2.241, np3/2 = 2.352 bohr
Xe: <r> np, j-averaged model = 2.315 bohr
Xe: alpha, nonrelativistic = 27.10 a.u.
Xe: alpha, j-averaged = 26.76 a.u.
Xe: alpha, Dirac-Fock = 26.97 a.u. = 3.997 cubic angstrom
Xe: scalar part = -0.34 a.u., spin-orbit part = 0.21 a.u.
Xe: alpha per electron, np1/2 = 3.55, np3/2 = 4.90 a.u.
Rn: Z = 86, mass number = 222
Rn: e(np1/2) = -14.705 eV, e(np3/2) = -10.450 eV
Rn: e(np), j-averaged model = -11.639 eV
Rn: splitting = 4.255 eV = 0.15636 hartree
Rn: <r> np1/2 = 2.242, np3/2 = 2.582 bohr
Rn: <r> np, j-averaged model = 2.466 bohr
Rn: alpha, nonrelativistic = 34.13 a.u.
Rn: alpha, j-averaged = 32.78 a.u.
Rn: alpha, Dirac-Fock = 34.99 a.u. = 5.185 cubic angstrom
Rn: scalar part = -1.35 a.u., spin-orbit part = 2.21 a.u.
Rn: alpha per electron, np1/2 = 2.71, np3/2 = 7.32 a.u.
Og: Z = 118, mass number = 294
Og: e(np1/2) = -20.124 eV, e(np3/2) = -8.316 eV
Og: e(np), j-averaged model = -10.685 eV
Og: splitting = 11.808 eV = 0.43392 hartree
Og: <r> np1/2 = 2.073, np3/2 = 2.967 bohr
Og: <r> np, j-averaged model = 2.650 bohr
Og: alpha, nonrelativistic = 45.66 a.u.
Og: alpha, j-averaged = 43.64 a.u.
Og: alpha, Dirac-Fock = 60.95 a.u. = 9.033 cubic angstrom
Og: scalar part = -2.02 a.u., spin-orbit part = 17.31 a.u.
Og: alpha per electron, np1/2 = 0.84, np3/2 = 14.83 a.u.
rise of alpha Xe to Og, Dirac-Fock = 33.98 a.u.
same rise, nonrelativistic = 18.56 a.u.
same rise, j-averaged = 16.89 a.u.
spin-orbit share of the rise = 50.3 percent
Rn, half spin-orbit strength: splitting = 1.744 eV
Rn, half strength: fraction of spin-orbit part = 0.157
Og, denser basis: splitting = 11.807 eV
Og, denser basis: alpha = 60.95 a.u.
Og, 6p shells also released: alpha = 60.97 a.u.
```
